# Equal-azimuth averaging of tilted-cell flux: exponential convergence and shadow edges: test program

```python
"""
Rotation average of the flux from a tilted effusion cell.

Result under test: for an ideal cosine orifice aimed at the wafer centre, the
N-azimuth trapezoidal rule has the error (rule minus true mean)
    2 * sum_{l>=1} rho**(l*N) * (mean + l*N*beta) * cos(l*N*offset),
so it converges exponentially. A shadow edge cutting the path destroys this:
the error envelope is 1/N for a sharp edge and N**(-5/2) for a disc penumbra.

Symbols: L, H = lateral distance and height of the orifice from wafer centre;
R = sqrt(L^2+H^2); r = radius of the wafer point; phi = its azimuth (0 is
nearest the cell). Fluxes are relative to the flux at the wafer centre,
except orifice_flux and centre_flux, which are in atoms/(m^2 s).
Lengths are in mm unless a name says otherwise, except the collision diameters
and free paths, which are in m.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy import constants as const


def emission_cosine(c, s, r, L, H):
    """Cosine of the angle between cell axis and ray; c, s = cos, sin of phi."""
    x, y = r * c - L, r * s
    distance = (x * x + y * y + H * H) ** 0.5
    return (-x * L + H * H) / ((L * L + H * H) ** 0.5 * distance)


def relative_flux(c, s, r, L, H, lobe=1):
    """Flux built from the position vectors; lobe is the cosine exponent."""
    x, y = r * c - L, r * s
    distance = (x * x + y * y + H * H) ** 0.5
    R = (L * L + H * H) ** 0.5
    incidence = H / distance
    emission = emission_cosine(c, s, r, L, H)
    return emission ** lobe * incidence / distance ** 2 * R ** 3 / H


def derived_constants(r, L, H):
    """Derived decay factor rho, rotation mean and slope beta."""
    R2 = L * L + H * H
    S, D = R2 + r * r, 2 * r * L
    Q = (S * S - D * D) ** 0.5
    mean = R2 * (R2 * R2 + R2 * r * r - 2 * r * r * L * L) / Q ** 3
    return D / (S + Q), mean, R2 * (R2 - r * r) / (2 * Q * Q)


def mp_rule(func, N, offset=0):
    """Equal-azimuth average in multiple precision."""
    total = mp.mpf(0)
    for j in range(N):
        phi = 2 * mp.pi * j / N + offset
        total += func(mp.cos(phi), mp.sin(phi))
    return total / N


def np_rule(func, N):
    return float(np.mean(func(2 * np.pi * np.arange(N) / N)))


# Example geometry
L, H, r_edge, r_inner = 120.0, 160.0, 50.0, 25.0
R = np.hypot(L, H)
orifice_radius, lip_length = 12.0, 2.0


def flux_at(phi, r=r_edge):
    return relative_flux(np.cos(phi), np.sin(phi), r, L, H)


# Mean and harmonics against quadrature, for several geometries
for r, l_, h_ in ((50., 120., 160.), (25., 120., 160.), (70., 90., 210.)):
    rho_t, mean_t, beta_t = derived_constants(r, l_, h_)
    for m in range(6):
        numeric = quad(lambda p: relative_flux(np.cos(p), np.sin(p), r, l_, h_)
                       * np.cos(m * p), 0, np.pi, epsabs=1e-13,
                       epsrel=1e-12)[0] / np.pi
        assert abs(numeric - rho_t ** m * (mean_t + m * beta_t)) < 1e-11

# Exact error law against explicit sums at high precision
mp.mp.dps = 40
mL, mH, mr = mp.mpf(120), mp.mpf(160), mp.mpf(50)
rho_mp, mean_mp, beta_mp = derived_constants(mr, mL, mH)


def mp_flux(c, s):
    return relative_flux(c, s, mr, mL, mH)


true_mean = mp.quad(lambda p: mp_flux(mp.cos(p), mp.sin(p)),
                    mp.linspace(0, mp.pi, 7)) / mp.pi
direct_error = {}
for N in range(1, 17):
    direct_error[N] = mp_rule(mp_flux, N) - true_mean
    x = rho_mp ** N
    closed = 2 * (mean_mp * x / (1 - x) + N * beta_mp * x / (1 - x) ** 2)
    assert abs(direct_error[N] / closed - 1) < mp.mpf(10) ** -12
    offset = mp.mpf(3) / 10
    shifted = mp_rule(mp_flux, N, offset) - true_mean
    series = 2 * sum(rho_mp ** (k * N) * (mean_mp + k * N * beta_mp)
                     * mp.cos(k * N * offset) for k in range(1, 60))
    assert abs(shifted - series) < mp.mpf(10) ** -12 * direct_error[N]
    assert abs(shifted) <= direct_error[N]

# General strip bound, with the maximum taken on the shifted contours
grid = np.linspace(0, 2 * np.pi, 4001)
strip_half_width = 1.5
strip_max = max(np.max(np.abs(flux_at(grid + sign * 1j * strip_half_width)))
                for sign in (1, -1))
strip_bound = {N: 2 * strip_max / np.expm1(strip_half_width * N)
               for N in range(1, 17)}
assert all(float(direct_error[N]) <= strip_bound[N] for N in strip_bound)

# A lobed beam keeps the same decay factor, with another power of N
mp.mp.dps = 200
rho_hp = derived_constants(mr, mL, mH)[0]
lobe_exponent = 2.5


def lobed(c, s):
    return relative_flux(c, s, mr, mL, mH, lobe_exponent)


lobe_error = [mp_rule(lobed, N) - mp_rule(lobed, 2 * N) for N in (200, 201)]
lobe_factor = float(lobe_error[1] / lobe_error[0]
                    / (mp.mpf(201) / 200) ** ((lobe_exponent + 1) / 2))
assert abs(lobe_factor / float(rho_hp) - 1) < 1e-3

# Direct flow through a short cylindrical lip: overlap of two displaced discs.
# This is the small-orifice limit at a fixed ratio of lip length to radius. It
# needs wafer points much farther from the cell axis than the orifice radius, so
# for the 12 mm orifice here it overstates the loss (rays give about 1.5 %).
mp.mp.dps = 150


def lipped(c, s):
    cosine = emission_cosine(c, s, mr, mL, mH)
    tangent = mp.sqrt(1 - cosine ** 2) / cosine
    q = mp.mpf(lip_length) * tangent / (2 * mp.mpf(orifice_radius))
    overlap = 2 / mp.pi * (mp.acos(q) - q * mp.sqrt(1 - q * q))
    return overlap * mp_flux(c, s)


lip_error = [mp_rule(lipped, N) - mp_rule(lipped, 2 * N) for N in (200, 202)]
lip_factor = float(mp.sqrt(abs(lip_error[1] / lip_error[0])
                           * (mp.mpf(202) / 200) ** 1.5))
lip_factor_formula = (R - H) / L
assert abs(lip_factor / lip_factor_formula - 1) < 0.01
mp.mp.dps = 40
lip_mean = mp_rule(lipped, 80)
lip_change = float(lip_mean / true_mean - 1)

# Sharp blade shadow covering x > shadow_x in the fixed laboratory frame
shadow_x = 40.0


def shadowed(phi, r):
    return np.where(r * np.cos(phi) > shadow_x, 0.0, flux_at(phi, r))


rho_in, mean_in, beta_in = derived_constants(r_inner, L, H)
inner_error = {}
for N in range(3, 8):
    inner_true = quad(lambda p: float(shadowed(p, r_inner)), 0, np.pi,
                      epsabs=1e-14, epsrel=1e-13)[0] / np.pi
    inner_error[N] = np_rule(lambda p: shadowed(p, r_inner), N) - inner_true
    x = rho_in ** N
    law = 2 * (mean_in * x / (1 - x) + N * beta_in * x / (1 - x) ** 2)
    assert abs(inner_error[N] - law) < 1e-5 * law + 1e-13

cut_phi = np.arccos(shadow_x / r_edge)
cut_flux = float(flux_at(cut_phi))
cut_slope = float(flux_at(cut_phi + 1e-5) - flux_at(cut_phi - 1e-5)) / 2e-5
blade_mean = quad(flux_at, cut_phi, np.pi, epsabs=1e-14,
                  epsrel=1e-13)[0] / np.pi


def blade_error(N):
    return np_rule(lambda p: shadowed(p, r_edge), N) - blade_mean


scaled_errors = []
for N in range(200, 1001):
    error = blade_error(N)
    fraction = (N * cut_phi / (2 * np.pi)) % 1.0
    leading = cut_flux * (2 * fraction - 1) / N
    assert abs(error - leading) * N ** 2 < 1.1 * np.pi / 3 * abs(cut_slope)
    scaled_errors.append(N * abs(error))
blade_envelope = max(scaled_errors)
assert abs(blade_envelope / cut_flux - 1) < 0.03

# Penumbra of a disc orifice behind a blade held above the wafer
blade_height = 20.0
blade_x = shadow_x + (L - shadow_x) * blade_height / H


def visible_fraction(x):
    """Part of the orifice disc seen from wafer coordinate x."""
    top = blade_height * (blade_x - L) - (x - blade_x) * (H - blade_height)
    bottom = (blade_height * H - (x - blade_x) * L) / R
    u = np.clip(top / bottom / orifice_radius, -1, 1)
    return 0.5 + (u * np.sqrt(1 - u * u) + np.arcsin(u)) / np.pi


u_mid = (np.arange(20000) + 0.5) / 10000 - 1
chord = np.sqrt(1 - u_mid ** 2)
source_x = L + orifice_radius * u_mid * H / R
source_z = H - orifice_radius * u_mid * L / R
for x_test in (37.0, 38.5, 40.0, 41.0, 43.0):
    crossing = x_test + (source_x - x_test) * blade_height / source_z
    traced = np.sum(chord * (crossing < blade_x)) / np.sum(chord)
    assert abs(traced - visible_fraction(x_test)) < 2e-4


def soft_shadow(phi):
    return flux_at(phi) * visible_fraction(r_edge * np.cos(phi))


soft_mean = np_rule(soft_shadow, 2 ** 20)


def scaled_rms(first, last):
    return np.sqrt(np.mean([(N ** 2.5 * (np_rule(soft_shadow, N) - soft_mean))
                            ** 2 for N in range(first, last)]))


soft_exponent = 2.5 - np.log(scaled_rms(1600, 3200)
                             / scaled_rms(400, 800)) / np.log(4)
assert abs(soft_exponent - 2.5) < 0.2
penumbra = sorted(blade_x + (blade_x - (L + s * H / R)) * blade_height
                  / (H - s * L / R - blade_height)
                  for s in (-orifice_radius, orifice_radius))

# Rough process values for gallium in GaAs growth
cell_T, cell_torr, wafer_T = 1240.0, 2e-3, 850.0
gas_torr, gas_T, rpm, layer_nm = 1e-5, 300.0, 10.0, 500.0
ga_diameter, gas_diameter = 0.4e-9, 0.5e-9
vaporisation_eV, lattice_nm, ga_mass_u = 2.8, 0.565, 69.72
kT = const.k * cell_T
pressure = cell_torr * const.torr
orifice_flux = pressure / np.sqrt(2 * np.pi * ga_mass_u * const.atomic_mass * kT)
geometry_factor = orifice_radius ** 2 * H / R ** 3
geometry_factor /= 1.0
centre_flux = orifice_flux * geometry_factor
centre_rate = centre_flux / (4 / (lattice_nm * 1e-9) ** 3) * 1e9
rho, mean, beta = derived_constants(r_edge, L, H)
needed_N = next(N for N in range(1, 17)
                if float(direct_error[N]) < 1e-6 * mean)

# Sizes of neglected effects
nodes, weights = np.polynomial.legendre.leggauss(10)
radius = orifice_radius * np.sqrt((nodes + 1) / 2)[:, None, None]
angle = (2 * np.pi * np.arange(24) / 24)[None, :, None]
azimuth = (2 * np.pi * np.arange(64) / 64)[None, None, :]
s_tilt, s_side = radius * np.cos(angle), radius * np.sin(angle)


def disc_source_mean(r):
    """Rotation mean for a uniform disc source (common prefactor omitted)."""
    dx = r * np.cos(azimuth) - (L + s_tilt * H / R)
    dy = r * np.sin(azimuth) - s_side
    dz = H - s_tilt * L / R
    d2 = dx ** 2 + dy ** 2 + dz ** 2
    local = (-dx * L + dz * H) / R * dz / d2 ** 2
    return float(np.sum(weights * local.mean(axis=(1, 2))) / 2)


disc_change = disc_source_mean(r_edge) / disc_source_mean(0.0) / mean - 1
cell_path = kT / (np.sqrt(2) * np.pi * ga_diameter ** 2 * pressure)
knudsen = cell_path / (2 * orifice_radius * 1e-3)
gas_path = const.k * gas_T / (np.pi * gas_diameter ** 2 * gas_torr * const.torr)
scattered = 1 - np.exp(-R * 1e-3 / gas_path)
evaporated = (np.exp(-vaporisation_eV * const.e / const.k
                     * (1 / wafer_T - 1 / cell_T))
              * np.sqrt(cell_T / wafer_T) / geometry_factor)
steps = flux_at(grid) - mean
running = np.concatenate(([0], np.cumsum((steps[1:] + steps[:-1]) / 2)
                          * (grid[1] - grid[0])))
turn_nm = centre_rate * 60 / rpm
unfinished_nm = (running.max() - running.min()) / (2 * np.pi) * turn_nm
max_angle = np.degrees(np.arccos(np.min(
    emission_cosine(np.cos(grid), np.sin(grid), r_edge, L, H))))

print(f"L, H, R = {L:.0f}, {H:.0f}, {R:.0f} mm")
print(f"cell tilt from wafer normal = {np.degrees(np.arctan2(L, H)):.2f} deg")
print(f"orifice radius, lip length = {orifice_radius:.0f}, {lip_length:.0f} mm")
print(f"edge path, inner path r = {r_edge:.0f}, {r_inner:.0f} mm")
print(f"rough cell: {cell_T:.0f} K, {cell_torr:.1e} Torr")
print(f"GaAs lattice constant used = {lattice_nm:.3f} nm")
print(f"centre Ga flux = {centre_flux / 1e4:.3e} atoms/(cm2 s)")
print(f"centre growth rate = {centre_rate:.4f} nm/s"
      f" = {centre_rate * 3.6:.3f} um/h")
print(f"edge flux/centre, nearest = {float(flux_at(0.0)):.4f}")
print(f"edge flux/centre, farthest = {float(flux_at(np.pi)):.4f}")
print(f"edge rotation mean/centre = {mean:.6f}")
print(f"edge mean growth rate = {mean * centre_rate:.4f} nm/s")
print(f"edge rho = {rho:.6f}, beta = {beta:.6f}")
print(f"strip half-width ln(1/rho) = {-np.log(rho):.4f} rad")
print("N | ideal error | strip bound | small-orifice lip error | blade error (flux/centre)")
for N in (2, 3, 4, 6, 8, 9, 12, 16):
    print(f"{N:2d} | {float(direct_error[N]):.3e} | {strip_bound[N]:.2e} | "
          f"{float(mp_rule(lipped, N) - lip_mean):.3e} | {blade_error(N):.3e}")
print(f"strip bound uses b = {strip_half_width} rad, M = {strip_max:.3f}")
print(f"N for relative error below 1e-6 = {needed_N}")
print(f"lobe exponent {lobe_exponent}: measured factor = {lobe_factor:.6f}")
print(f"lip, small-orifice limit: measured, derived factor = {lip_factor:.5f},"
      f" {lip_factor_formula:.5f}")
print(f"blade shadow starts at x = {shadow_x:.0f} mm")
print(f"inner path: rho = {rho_in:.5f}, mean/centre = {mean_in:.6f}")
print(f"inner path with blade, error N=4, 6 = {inner_error[4]:.3e},"
      f" {inner_error[6]:.3e}")
print(f"edge path cut at +/- {np.degrees(cut_phi):.2f} deg")
print(f"flux/centre at cut = {cut_flux:.4f}")
print(f"edge mean/centre with blade = {blade_mean:.6f}")
print(f"largest N*|error|, N=200..1000 = {blade_envelope:.4f}")
print(f"N for blade envelope 1e-3 of mean = {cut_flux / blade_mean / 1e-3:.0f}")
print(f"blade height, blade edge x = {blade_height:.0f}, {blade_x:.0f} mm")
print(f"penumbra from x = {penumbra[0]:.2f} to {penumbra[1]:.2f} mm")
print(f"penumbra error exponent, measured = {soft_exponent:.3f}")
print(f"finite orifice changes edge/centre by {100 * disc_change:.3f} %")
print(f"largest emission angle on edge path = {max_angle:.2f} deg")
print(f"small-orifice limit: lip changes edge/centre by {100 * lip_change:.3f} %")
print(f"rough collision diameters: Ga {ga_diameter * 1e9:.1f} nm,"
      f" Ga-gas {gas_diameter * 1e9:.1f} nm")
print(f"free path in cell = {cell_path * 1e3:.0f} mm, Knudsen no. = {knudsen:.2f}")
print(f"rough background gas: {gas_torr:.0e} Torr, {gas_T:.0f} K")
print(f"free path in gas = {gas_path:.2f} m, scattered = {100 * scattered:.1f} %")
print(f"rough wafer T = {wafer_T:.0f} K, Ga vaporisation {vaporisation_eV} eV")
print(f"re-evaporated/arriving Ga = {100 * evaporated:.2f} %")
print(f"rotation = {rpm:.0f} rpm, centre growth per turn = {turn_nm:.3f} nm")
print(f"unfinished turn, largest error = {unfinished_nm:.3f} nm")
print(f"same for {layer_nm:.0f} nm layer = {100 * unfinished_nm / layer_nm:.3f} %")
print("all assertions hold")
```

It prints:

```
L, H, R = 120, 160, 200 mm
cell tilt from wafer normal = 36.87 deg
orifice radius, lip length = 12, 2 mm
edge path, inner path r = 50, 25 mm
rough cell: 1240 K, 2.0e-03 Torr
GaAs lattice constant used = 0.565 nm
centre Ga flux = 6.881e+14 atoms/(cm2 s)
centre growth rate = 0.3103 nm/s = 1.117 um/h
edge flux/centre, nearest = 1.4620
edge flux/centre, farthest = 0.6195
edge rotation mean/centre = 0.960882
edge mean growth rate = 0.2982 nm/s
edge rho = 0.144108, beta = 0.451196
strip half-width ln(1/rho) = 1.9372 rad
N | ideal error | strip bound | small-orifice lip error | blade error (flux/centre)
 2 | 7.984e-02 | 5.33e-01 | 7.974e-02 | -3.633e-01
 3 | 1.392e-02 | 1.14e-01 | 1.414e-02 | -1.856e-01
 4 | 2.387e-03 | 2.53e-02 | 2.523e-03 | -7.526e-02
 6 | 6.571e-05 | 1.25e-03 | 7.693e-05 | 4.425e-02
 8 | 1.700e-06 | 6.25e-05 | 2.471e-06 | 1.051e-01
 9 | 2.692e-07 | 1.39e-05 | 4.438e-07 | 1.254e-01
12 | 1.023e-09 | 1.55e-07 | 5.230e-09 | -5.906e-02
16 | 5.660e-13 | 3.84e-10 | 3.079e-11 | 2.189e-02
strip bound uses b = 1.5 rad, M = 5.084
N for relative error below 1e-6 = 9
lobe exponent 2.5: measured factor = 0.144083
lip, small-orifice limit: measured, derived factor = 0.33331, 0.33333
blade shadow starts at x = 40 mm
inner path: rho = 0.07425, mean/centre = 0.990976
inner path with blade, error N=4, 6 = 1.789e-04, 1.313e-06
edge path cut at +/- 36.87 deg
flux/centre at cut = 1.3008
edge mean/centre with blade = 0.673036
largest N*|error|, N=200..1000 = 1.3009
N for blade envelope 1e-3 of mean = 1933
blade height, blade edge x = 20, 50 mm
penumbra from x = 38.01 to 41.79 mm
penumbra error exponent, measured = 2.501
finite orifice changes edge/centre by 0.026 %
largest emission angle on edge path = 14.48 deg
small-orifice limit: lip changes edge/centre by -2.484 %
rough collision diameters: Ga 0.4 nm, Ga-gas 0.5 nm
free path in cell = 90 mm, Knudsen no. = 3.76
rough background gas: 1e-05 Torr, 300 K
free path in gas = 3.96 m, scattered = 4.9 %
rough wafer T = 850 K, Ga vaporisation 2.8 eV
re-evaporated/arriving Ga = 0.25 %
rotation = 10 rpm, centre growth per turn = 1.862 nm
unfinished turn, largest error = 0.243 nm
same for 500 nm layer = 0.049 %
all assertions hold
```
